# Kramers cancellation and the B⁵ spin-flip rate in quantum dots

## Definitions and conventions

One electron of charge \(-e\) and effective mass \(m\) occupies a thin layer of a zincblende semiconductor. The axes \(x,y,z\) are the cubic axes, and \(z\) is normal to the layer. The Hamiltonian is

\[
H=\frac{p^2}{2m}+\frac{m\omega_0^2r^2}{2}+\frac{\Delta}{2}\,\mathbf b\cdot\boldsymbol\sigma+H_{SO},\qquad \Delta=|g|\mu_BB ,
\]

with \(\mathbf r=(x,y)\) and an in-plane field direction \(\mathbf b=(\cos\varphi,\sin\varphi,0)\). The layer is taken thin enough for the field to act on the spin alone. The sign of \(g\) reverses \(\mathbf b\) and does not affect the rate. The spin-orbit term has a Rashba constant \(\alpha\) and a linear Dresselhaus constant \(\beta\), both energy times length:

\[
H_{SO}=\frac{\alpha}{\hbar}(p_x\sigma_y-p_y\sigma_x)+\frac{\beta}{\hbar}(-p_x\sigma_x+p_y\sigma_y).
\]

The dot length is \(\ell=\sqrt{\hbar/m\omega_0}\). The crystal has density \(\rho\), permittivity \(\varepsilon=\varepsilon_r\varepsilon_0\), piezoelectric constant \(e_{14}\), and isotropic sound speeds \(s_L\) and \(s_T\). A phonon has wavevector \(\mathbf q=q\mathbf n\) and real unit polarization \(\mathbf u\).

## No one-phonon flip at zero field

Time reversal \(T\) is antiunitary, so \(\langle\phi|\chi\rangle=\langle T\chi|T\phi\rangle\), and \(T^2=-1\) for one electron. At \(B=0\), \(H\) commutes with \(T\), and \(\psi\) and \(T\psi\) are degenerate. Let \(A\) be Hermitian and commute with \(T\). Then

\[
\langle\psi|AT\psi\rangle=\langle TAT\psi|T\psi\rangle=\langle AT^2\psi|T\psi\rangle=-\langle\psi|AT\psi\rangle=0 .
\]

A phonon couples through \(e^{-i\mathbf q\cdot\mathbf r}=\cos\mathbf q\cdot\mathbf r-i\sin\mathbf q\cdot\mathbf r\). This operator is not Hermitian, but its cosine and sine are Hermitian functions of position that commute with \(T\). Each has zero flip element, so their sum does too, for every \(\mathbf q\).

The argument uses neither the shape of the confinement nor the strength of \(H_{SO}\). It covers one-phonon coupling with no magnetic or frozen nuclear field. It does not exclude two-phonon processes, in which energy denominators separate the two phonon operators.

## Matrix element in a field

Write the spin-orbit term as

\[
H_{SO}=\frac{\hbar}{m}\sum_{j=x,y}p_j\,\mathbf a_j\cdot\boldsymbol\sigma,\quad
\mathbf a_x=\frac{m}{\hbar^2}(-\beta,\alpha,0),\quad
\mathbf a_y=\frac{m}{\hbar^2}(-\alpha,\beta,0).
\]

Let \(|\pm\rangle\) be the spin states along \(\mathbf b\), with energies \(\pm\Delta/2\), and let \(a_j^{-+}=\langle-|\mathbf a_j\cdot\boldsymbol\sigma|+\rangle\). The momentum \(p_j\) connects the orbital ground state \(|0\rangle\) only to the first excited state \(|1_j\rangle\), which lies \(\hbar\omega_0\) higher. To first order in \(H_{SO}\), the parts of the two spin states that matter for a flip are

\[
|\tilde+\rangle=|0,+\rangle+\frac{\hbar}{m}\sum_j\frac{\langle1_j|p_j|0\rangle a_j^{-+}}{\Delta-\hbar\omega_0}|1_j,-\rangle,
\]
\[
\langle\tilde-|=\langle0,-|-\frac{\hbar}{m}\sum_j\frac{\langle0|p_j|1_j\rangle a_j^{-+}}{\Delta+\hbar\omega_0}\langle1_j,+| .
\]

Spin-conserving admixtures drop out at this order, because the phonon does not act on spin. With \(V=e^{-i\mathbf q\cdot\mathbf r}\), the flip element \(M=\langle\tilde-|V|\tilde+\rangle\) is

\[
M=\frac{\hbar}{m}\sum_ja_j^{-+}\left[\frac{\langle0|V|1_j\rangle\langle1_j|p_j|0\rangle}{\Delta-\hbar\omega_0}-\frac{\langle0|p_j|1_j\rangle\langle1_j|V|0\rangle}{\Delta+\hbar\omega_0}\right].
\]

The Gaussian ground state obeys \(p_j|0\rangle=im\omega_0r_j|0\rangle\), hence \(\langle0|p_j=-im\omega_0\langle0|r_j\). Both products therefore contain \(\langle0|Vr_j|0\rangle\), and the minus sign from the second relation gives

\[
M=i\hbar\omega_0\sum_ja_j^{-+}\langle0|Vr_j|0\rangle\left[\frac1{\Delta-\hbar\omega_0}+\frac1{\Delta+\hbar\omega_0}\right].
\]

The bracket equals \(-2\Delta/[(\hbar\omega_0)^2-\Delta^2]\). At \(\Delta=0\) the two paths cancel, as time reversal requires. The field makes their denominators unequal and leaves a remainder proportional to \(\Delta\).

From \(\langle0|V|0\rangle=e^{-q_\parallel^2\ell^2/4}\), with \(q_\parallel^2=q_x^2+q_y^2\),

\[
\langle0|Vr_j|0\rangle=i\frac{\partial}{\partial q_j}e^{-q_\parallel^2\ell^2/4}=-\frac{i q_j\ell^2}{2}e^{-q_\parallel^2\ell^2/4}.
\]

Only the part of \(\mathbf a_j\) normal to \(\mathbf b\) flips the spin. Both normal parts lie along the same in-plane line, so \(a_j^{-+}\) equals \(c_j=(\mathbf a_j\times\mathbf b)_z\) up to a phase common to \(j=x,y\). Thus

\[
|M|=\frac{\Delta\,\hbar\omega_0\,\ell^2}{(\hbar\omega_0)^2-\Delta^2}\,e^{-q_\parallel^2\ell^2/4}\,|q_xc_x+q_yc_y| ,
\]
\[
c_x=-\frac{m}{\hbar^2}(\alpha\cos\varphi+\beta\sin\varphi),\qquad
c_y=-\frac{m}{\hbar^2}(\alpha\sin\varphi+\beta\cos\varphi).
\]

The sum of squares will be needed:

\[
W=c_x^2+c_y^2=\frac{m^2\Lambda^2}{\hbar^4},\qquad \Lambda^2=\alpha^2+\beta^2+2\alpha\beta\sin2\varphi .
\]

## Piezoelectric coupling

The shear strain of the wave produces a polarization \(P_x=e_{14}(\partial_yu_z+\partial_zu_y)\), and cyclic permutations. The constant \(e_{14}\) thus multiplies the engineering shear strain, which is twice the tensor component. For a wave of unit amplitude,

\[
i\mathbf q\cdot\mathbf P=-2e_{14}q^2A,\qquad A=n_xn_yu_z+n_yn_zu_x+n_zn_xu_y .
\]

With no free charge, \(\varepsilon\nabla^2\Phi=\nabla\cdot\mathbf P\), or \(-\varepsilon q^2\Phi=-2e_{14}q^2A\). The electron energy per unit displacement has magnitude \(2ee_{14}|A|/\varepsilon\), independent of \(q\).

The golden rule needs \(\langle n_in_jA^2\rangle\) averaged over directions. Write \(A=\mathbf g\cdot\mathbf u\) with \(\mathbf g=(n_yn_z,n_zn_x,n_xn_y)\).

- For longitudinal waves \(\mathbf u=\mathbf n\), so \(A^2=9n_x^2n_y^2n_z^2\). Since \(\langle n_x^2n_y^2n_z^2\rangle=1/105\), the average is \(3/35\).
- Summed over all three polarizations, \(A^2\) gives \(|\mathbf g|^2\). Since \(\langle n_x^2n_y^2\rangle=1/15\), its average is \(1/5\). The two transverse waves together have \(1/5-3/35=4/35\).

Cubic symmetry and \(n_x^2+n_y^2+n_z^2=1\) give \(\langle n_x^2A^2\rangle=\langle A^2\rangle/3\). The weights are therefore \(\kappa_L=1/35\) and \(\kappa_T=4/105\). The average with \(n_xn_y\) vanishes, because these sums are even in \(n_x\).

## The rate

Take \(\Delta\ll\hbar\omega_0\) and \(q\ell\ll1\). Using \(\ell^2=\hbar^2/(m\hbar\omega_0)\), the direction-averaged product is

\[
\langle A^2|M|^2\rangle=\left(\frac{\Delta\ell^2}{\hbar\omega_0}\right)^2q^2W\kappa_\lambda=\frac{\Delta^2\Lambda^2}{(\hbar\omega_0)^4}\,q^2\kappa_\lambda .
\]

The squared zero-point displacement in a volume \(\mathcal V\) is \(\hbar/(2\rho\mathcal Vsq)\). The sum over wavevectors cancels \(\mathcal V\), so emission at zero temperature has the rate

\[
\Gamma=\frac{2\pi}{\hbar}\sum_\lambda\int\frac{4\pi q^2dq}{(2\pi)^3}\,\frac{\hbar}{2\rho s_\lambda q}\left(\frac{2ee_{14}}{\varepsilon}\right)^2\frac{\Delta^2\Lambda^2}{(\hbar\omega_0)^4}\,q^2\kappa_\lambda\,\delta(\Delta-\hbar s_\lambda q).
\]

The delta function contributes \(1/(\hbar s_\lambda)\) and sets \(q=\Delta/(\hbar s_\lambda)\). The numerical factors combine to

\[
\Gamma=\sum_\lambda\frac{2}{\pi\hbar\rho s_\lambda^2}\left(\frac{ee_{14}}{\varepsilon}\right)^2\frac{\Delta^2\Lambda^2}{(\hbar\omega_0)^4}\,\kappa_\lambda\left(\frac{\Delta}{\hbar s_\lambda}\right)^3,
\]

and therefore

\[
\boxed{\Gamma=\frac{2(ee_{14}/\varepsilon)^2\Lambda^2\Delta^5}{\pi\hbar^4\rho(\hbar\omega_0)^4}\left[\frac1{35s_L^5}+\frac4{105s_T^5}\right]}
\]

Two powers of \(B\) come from the incomplete cancellation. The other three come from \(q^3\): the squared dipole element gives \(q^2\), the density of states \(q^2\), and the zero-point displacement \(q^{-1}\). The mass has cancelled at fixed \(\hbar\omega_0\), \(\alpha\) and \(\beta\).

**Temperature.** With \(N\) thermal phonons in the resonant mode, the downward and upward rates are \(\Gamma(N+1)\) and \(\Gamma N\). The population difference relaxes at their sum,

\[
\frac1{T_1}=\Gamma(2N+1)=\Gamma\coth\frac{\Delta}{2k_BT}.
\]

For \(k_BT\gg\Delta\) this becomes \(2k_BT\,\Gamma/\Delta\), proportional to \(B^4T\). The \(B^5\) law requires \(k_BT\ll\Delta\).

**Field direction.** For \(\alpha=\beta\), \(H_{SO}=(\alpha/\hbar)(p_x+p_y)(\sigma_y-\sigma_x)\). A field at \(\varphi=-45^\circ\) couples to \(\sigma_x-\sigma_y\), which is then conserved. The spin-orbit flip vanishes to all orders within this Hamiltonian, in agreement with \(\Lambda^2=0\).

## Two competing channels

**Deformation potential.** The coupling \(\Xi\nabla\cdot\mathbf u\) has amplitude \(i\Xi q\) for longitudinal waves and zero for transverse ones. It is a quarter period out of phase with the real piezoelectric amplitude, so the two rates add. Replacing \((2ee_{14}/\varepsilon)^2\kappa_L\) by \(\Xi^2q^2\langle n_x^2\rangle=\Xi^2q^2/3\) gives

\[
\Gamma_{\rm def}=\frac{\Xi^2\Lambda^2\Delta^7}{6\pi\hbar^6\rho(\hbar\omega_0)^4s_L^7}.
\]

**Nuclear field.** Frozen nuclear spins add \(\tfrac12\mathbf v(\mathbf r)\cdot\boldsymbol\sigma\). Take \(\mathbf v\) random, with zero mean, independent components and no spatial correlation. Let its ground-state average have rms \(|g|\mu_BB_n\) per component, with \(B_n\ll B\).

This field is odd under time reversal, and its two paths add: \(1/(\Delta-\hbar\omega_0)-1/(\Delta+\hbar\omega_0)\simeq-2/\hbar\omega_0\). Let \(K_j\) be the element of the nuclear term between \(|0,+\rangle\) and \(|1_j,-\rangle\). Two transverse components contribute, each with a factor \(1/4\) from the spin one-half. The overlap ratio is \(\int\psi_0^2\psi_{1j}^2/\int\psi_0^4=1/2\). Hence \(\overline{|K_j|^2}=(|g|\mu_BB_n)^2/4\).

With \(\langle1_j|r_j|0\rangle=\ell/\sqrt2\), the squared flip dipole, summed over \(j\), is

\[
2\left(\frac{2}{\hbar\omega_0}\right)^2\frac{\ell^2}{2}\,\frac{(|g|\mu_BB_n)^2}{4}=\frac{\ell^2(|g|\mu_BB_n)^2}{(\hbar\omega_0)^2}.
\]

The spin-orbit counterpart is \(\Delta^2\ell^4W/(\hbar\omega_0)^2\). The angular weights are the same, so the mean rates have the ratio

\[
\frac{\Gamma_n}{\Gamma}=\frac{(B_n/B)^2}{\ell^2W},\qquad \Gamma_n\propto B^3 .
\]

## Worked example

The parameters are round, rough values in the regime of a gate-defined GaAs dot: \(m=0.067\,m_e\), \(|g|=0.4\), \(\varepsilon_r=13\), \(\hbar\omega_0=1.0\) meV, \(\alpha=0.2\) meV nm, \(\beta=0.5\) meV nm, \(e_{14}=0.16\) C/m², \(\rho=5300\) kg/m³, \(s_L=5000\) m/s and \(s_T=3000\) m/s. The field is 1 T along \(x\), and the temperature is 0.05 K.

These give \(\ell=33.7\) nm, \(\Delta=23.15\) µeV, \(ee_{14}/\varepsilon=1.390\) eV/nm and \(\Lambda^2=0.2^2+0.5^2=0.29\) meV² nm². The small parameters are \(\Delta/\hbar\omega_0=0.023\) and \(m\ell(|\alpha|+|\beta|)/\hbar^2=0.021\); for this field direction \(\ell\sqrt W=0.016\). For transverse phonons \(q\ell=0.395\), which is only moderately small. With all quantities converted to SI units,

\[
\Gamma=\frac{2(1.390\,{\rm eV/nm})^2(0.29\,{\rm meV^2nm^2})(23.15\,\mu{\rm eV})^5}{\pi\hbar^4\rho\,(1.0\,{\rm meV})^4}\left[\frac1{35s_L^5}+\frac4{105s_T^5}\right]=63\ {\rm s^{-1}} .
\]

Longitudinal phonons supply 5.5% of this. Since \(k_BT=4.31\) µeV, the thermal factor is 1.009, and \(1/T_1=64\) s⁻¹, or \(T_1=16\) ms. Turning the field to \(\varphi=+45^\circ\) or \(-45^\circ\), with all else fixed, changes \(\Gamma\) to 107 or 20 s⁻¹.

To remove the assumption \(q\ell\ll1\), \(H\) was diagonalized in ten oscillator states per direction. The golden rule was then integrated numerically over phonon directions with the full \(e^{-i\mathbf q\cdot\mathbf r}\). The exponent below is \(d\ln\Gamma/d\ln B\) of that finite-dot rate. The last column includes the thermal factor at 0.05 K.

| \(B\) (T) | \(B^5\) law (s⁻¹) | finite dot (s⁻¹) | exponent | \(1/T_1\) (s⁻¹) |
|---|---|---|---|---|
| 0.25 | 0.062 | 0.062 | 4.99 | 0.105 |
| 0.5 | 1.98 | 1.95 | 4.97 | 2.24 |
| 1 | 63.4 | 59.7 | 4.88 | 60.3 |
| 2 | 2030 | 1610 | 4.55 | 1610 |
| 4 | 65000 | 26900 | 3.36 | 26900 |

At high field the phonon wavelength becomes comparable with the dot, and the factor \(e^{-q_\parallel^2\ell^2/2}\) in \(|M|^2\) suppresses the rate. At low field, \(\Delta\) equals \(k_BT\) at 0.19 T. For a rough \(B_n=2\) mT, the nuclear rate is 1.6% of the spin-orbit rate at 1 T and equals it at 0.125 T. In this example the \(B^5\) law is therefore only approached: with finite dot size and the thermal factor included, the local exponent of \(1/T_1\) peaks at about 4.8 near 1 T. Between 0.5 and 1 T the last column rises by a factor of 27, not 32.

## Neglected effects and real devices

The following sizes are for 1 T.

- **Covering metal gate.** A grounded plane at height \(h\) above the dot multiplies the piezoelectric potential by \(1-e^{iq_zh-q_\parallel h}\). For \(h=100\) nm, the same numerical integration gives 0.52 times the rate without a gate. The gate also changes the field dependence. For \(qh\ll1\) the squared magnitude of the factor is \((qh)^2\), which adds two powers of \(B\) and turns the \(B^5\) law into \(B^7\). For \(h=100\) nm the rate is 0.20 times the ungated one at 0.5 T and 0.065 times at 0.25 T, and the local exponent at 1 T is 6.0 instead of 4.9. Elastic reflection at the surface is left out.
- **Elastic anisotropy.** Sound speeds and polarizations from the Christoffel equation, with rough constants \(C_{11},C_{12},C_{44}=120,55,60\) GPa, give 0.69 times the rate found with the isotropic speeds of the example. This factor reflects the choice of those speeds as well as the anisotropy: with isotropic speeds from the Voigt or Reuss average of the same elastic constants, it is 0.74 or 0.60. The law is sensitive to the choice of \(s_T\), which enters as \(s_T^{-5}\).
- **Deformation potential.** For \(\Xi=7\) eV its rate is 0.02% of the piezoelectric one.
- **Layer thickness.** For a hard-wall layer of width \(d=15\) nm, the vertical form factor lowers the rate by at most 0.1%. Mixing of the two lowest subbands by the in-plane field changes the mass by about 0.05%. Cubic Dresselhaus terms are of relative order \((d/\pi\ell)^2=0.02\). In the law they act as \(\beta\to\beta[1-(d/\pi\ell)^2/2]\), which lowers the example rate by about 2%. Where \(\alpha\) and \(\beta\) nearly cancel the effect is much larger: for \(\alpha=0.45\) meV nm, \(\beta=0.5\) meV nm and \(\varphi=-45^\circ\) the rate falls by about 19%.

Measured spin lifetimes in gate-defined GaAs dots near 1 T can reach a second or more, well above the 16 ms found here. Part of such a difference can come from the level spacing: doubling it at fixed \(\alpha\), \(\beta\) and \(B\) lengthens \(T_1\) sixteenfold in the law, to about 0.25 s. Real devices also break the assumptions of an ungated, elastically isotropic crystal. Each of these corrections, taken alone, lowers the example rate by the factor given above; their joint effect was not computed. Elliptical confinement and two-phonon processes were not sized. The absolute rate is thus only a rough estimate, even for known \(\alpha\), \(\beta\) and \(\hbar\omega_0\).

For a circular dot in a thin layer of an ungated, elastically isotropic crystal with dominant piezoelectric coupling, the closed law suffices when \(q\ell\), \(\Delta/\hbar\omega_0\) and \(m\ell(|\alpha|+|\beta|)/\hbar^2\) are small, \(k_BT\ll\Delta\), and \(B\gg B_n/(\ell\sqrt W)\). A small \(\ell\sqrt W\) alone is not enough: for field directions in which \(\alpha\) and \(\beta\) nearly cancel, it can be small even when the spin-orbit coupling is too strong for first order in \(H_{SO}\). In such directions the cubic Dresselhaus shift of \(\beta\) must also be small against \(\Lambda\), or be included in \(\beta\). If only the temperature condition fails, the factor \(\coth(\Delta/2k_BT)\) restores the result, as long as \(k_BT\ll\hbar\omega_0\) and one-phonon processes dominate. If \(q\ell\) is of order one, the full \(|M|\) must be kept inside the angular integral.
